# Hydroxyl Site Density of the Alpha-Alumina (0001) Surface: a numerical check

```python
"""
Result under test: n = 3 hydroxyls per primitive alpha-alumina (0001)
surface cell of side a = 0.476 nm give the areal density
    sigma = 2 n / (sqrt(3) a^2), about 15 per nm^2.
a     : side of the rhombic surface cell (angle 120 degrees), nm
n     : hydroxyls per cell on one face
sigma : hydroxyls per nm^2 of one flat face
The crystal is built from its symmetry positions, and its sites are counted.
"""
import numpy as np

a = 0.476                 # nm, given
n_given = 3               # hydroxyls per cell, given
x_oxygen = 0.306          # rounded internal coordinate of oxygen
z_aluminium = 0.352       # rounded internal coordinate of aluminium
c_rough = 1.30            # nm, rough height of the hexagonal cell


def density_formula(side, number=n_given):
    return 2 * number / (np.sqrt(3) * side**2)


def build_crystal(x, z):
    """Fractional positions of O and Al in the hexagonal corundum cell."""
    oxygen = np.array([[x, 0, 1/4], [0, x, 1/4], [-x, -x, 1/4],
                       [-x, 0, 3/4], [0, -x, 3/4], [x, x, 3/4]])
    aluminium = np.array([[0, 0, z], [0, 0, 1/2 - z],
                          [0, 0, -z], [0, 0, 1/2 + z]])
    centring = np.array([[0, 0, 0], [2/3, 1/3, 1/3], [1/3, 2/3, 2/3]])
    return (np.vstack([oxygen + t for t in centring]) % 1,
            np.vstack([aluminium + t for t in centring]) % 1)


cell_vectors = a * np.array([[1, 0], [-1/2, np.sqrt(3)/2]])


def layer_sites(x, radius):
    """Sites of one oxygen layer inside a disc, in nm."""
    oxygen, _ = build_crystal(x, z_aluminium)
    basis = oxygen[np.abs(oxygen[:, 2] - 1/4) < 1e-6][:, :2]
    m = int(radius / (a * np.sqrt(3) / 2)) + 3
    i, j = np.meshgrid(np.arange(-m, m + 1), np.arange(-m, m + 1))
    cells = np.column_stack([i.ravel(), j.ravel()])
    sites = np.vstack([(cells + b) @ cell_vectors for b in basis])
    return sites[np.hypot(sites[:, 0], sites[:, 1]) < radius]


def shortest_spacing(x):
    sites = layer_sites(x, 2.0)
    centre = sites[np.argmin(np.hypot(sites[:, 0], sites[:, 1]))]
    distance = np.hypot(*(sites - centre).T)
    return distance[distance > 1e-6].min()


# Cell area from the determinant of the cell vectors
area = abs(np.linalg.det(cell_vectors))
assert abs(area - np.sqrt(3) / 2 * a**2) < 1e-12

# Primitive cell: only one aluminium atom per cell at each height
oxygen, aluminium = build_crystal(x_oxygen, z_aluminium)
al_heights, al_counts = np.unique(np.round(aluminium[:, 2], 6),
                                  return_counts=True)
assert len(aluminium) == 12 and np.all(al_counts == 1)

# Three oxygens in every layer
o_heights, o_counts = np.unique(np.round(oxygen[:, 2], 6),
                                return_counts=True)
assert len(o_heights) == 6 and np.all(o_counts == n_given)

# Formal charge of a slab that ends in oxygen on both faces
inside = ((aluminium[:, 2] > o_heights[0]) &
          (aluminium[:, 2] < o_heights[-1]))
slab_charge = 3 * int(inside.sum()) - 2 * len(oxygen)
protons_per_face = -slab_charge / 2
assert protons_per_face == n_given

# Density by counting sites in a large disc; the tolerance covers the
# irregular count at the rim of the disc
sigma = density_formula(a)
disc_radius = 60.0
counts = {}
for label, x in (("real", x_oxygen), ("ideal", 1/3)):
    counts[label] = len(layer_sites(x, disc_radius))
    counted = counts[label] / (np.pi * disc_radius**2)
    assert abs(counted / sigma - 1) < 1e-3
counted_real = counts["real"] / (np.pi * disc_radius**2)
assert round(sigma) == 15

# Spacing of the ideal close-packed layer by neighbour search
spacing_ideal = shortest_spacing(1/3)
spacing_real = shortest_spacing(x_oxygen)
assert abs(spacing_ideal - a / np.sqrt(3)) < 1e-9
assert spacing_real < spacing_ideal

# Sensitivity: numerical logarithmic slope against the power law
step = 1e-5
slope = (np.log(density_formula(a * (1 + step)))
         - np.log(density_formula(a * (1 - step)))) / (2 * step)
assert abs(slope + 2) < 1e-6

# Neglected effects, as relative changes of the density in percent
a_rounding = 0.0005
rounding = 100 * (density_formula(a - a_rounding) / sigma - 1)
expansion_coefficient = 7e-6
t_room, t_growth = 300.0, 473.0
a_hot = a * (1 + expansion_coefficient * (t_growth - t_room))
expansion = 100 * (density_formula(a_hot) / sigma - 1)
assert abs(expansion - 100 * slope * (a_hot / a - 1)) < 0.01
miscut_degrees = 0.2
step_height = c_rough / 6
terrace = step_height / np.tan(np.radians(miscut_degrees))
row_width = a * np.sqrt(3) / 2
steps = -100 * row_width / terrace
sigma_rough_growth = 9.0
coverage = sigma_rough_growth / sigma
water_loss = 100 * (coverage - 1)
assert abs(water_loss) > 10 * max(abs(rounding), abs(expansion), abs(steps))

print(f"lattice constant a (given): {a:.3f} nm")
print(f"hydroxyls per cell (given): {n_given}")
print(f"cell area: {area:.4f} nm2")
print(f"area per hydroxyl: {area / n_given:.4f} nm2")
print(f"hydroxyl density: {sigma:.2f} per nm2")
print(f"hydroxyl density, converted: {sigma * 1e14:.3e} per cm2")
print(f"wrong value from a square cell: {n_given / a**2:.2f} per nm2")
print(f"oxygen coordinate x (rounded input): {x_oxygen:.3f}")
print(f"aluminium coordinate z (rounded input): {z_aluminium:.3f}")
print(f"aluminium atoms per hexagonal cell: {len(aluminium)}")
print(f"different aluminium heights: {len(al_heights)}")
print(f"oxygen atoms per hexagonal cell: {len(oxygen)}")
print(f"oxygen layers per hexagonal cell: {len(o_heights)}")
print(f"oxygens per layer and cell: {o_counts[0]}")
print(f"aluminium atoms in oxygen-ended slab: {int(inside.sum())} per cell")
print(f"formal charge of that slab: {slab_charge} e per cell")
print(f"protons needed per face: {protons_per_face:.0f} per cell")
print(f"disc radius for counting: {disc_radius:.0f} nm")
print(f"sites in disc, real positions: {counts['real']}")
print(f"sites in disc, ideal positions: {counts['ideal']}")
print(f"counted density, real positions: {counted_real:.2f} per nm2")
print(f"oxygen spacing, ideal layer: {spacing_ideal:.4f} nm")
print(f"shortest oxygen spacing, real layer: {spacing_real:.4f} nm")
print(f"logarithmic slope of density with a: {slope:.4f}")
print(f"rounding of a (half last digit): {a_rounding:.4f} nm")
print(f"density change from rounding: +/- {rounding:.2f} percent")
print(f"expansion coefficient (rough): {expansion_coefficient:.0e} per K")
print(f"room and growth temperature: {t_room:.0f} K, {t_growth:.0f} K")
print(f"density change from expansion: {expansion:.2f} percent")
print(f"miscut (rough): {miscut_degrees:.1f} degrees")
print(f"hexagonal cell height c (rough): {c_rough:.2f} nm")
print(f"step height c/6: {step_height:.3f} nm")
print(f"terrace width: {terrace:.0f} nm")
print(f"width of one row of cells: {row_width:.3f} nm")
print(f"density change if edge rows are bare: {steps:.2f} percent")
print(f"growth-surface density (rough): {sigma_rough_growth:.0f} per nm2")
print(f"its fraction of the full coverage: {coverage:.2f}")
print(f"density change from missing hydroxyls: {water_loss:.0f} percent")
print("tests ok")
```

It prints:

```
lattice constant a (given): 0.476 nm
hydroxyls per cell (given): 3
cell area: 0.1962 nm2
area per hydroxyl: 0.0654 nm2
hydroxyl density: 15.29 per nm2
hydroxyl density, converted: 1.529e+15 per cm2
wrong value from a square cell: 13.24 per nm2
oxygen coordinate x (rounded input): 0.306
aluminium coordinate z (rounded input): 0.352
aluminium atoms per hexagonal cell: 12
different aluminium heights: 12
oxygen atoms per hexagonal cell: 18
oxygen layers per hexagonal cell: 6
oxygens per layer and cell: 3
aluminium atoms in oxygen-ended slab: 10 per cell
formal charge of that slab: -6 e per cell
protons needed per face: 3 per cell
disc radius for counting: 60 nm
sites in disc, real positions: 172920
sites in disc, ideal positions: 172950
counted density, real positions: 15.29 per nm2
oxygen spacing, ideal layer: 0.2748 nm
shortest oxygen spacing, real layer: 0.2523 nm
logarithmic slope of density with a: -2.0000
rounding of a (half last digit): 0.0005 nm
density change from rounding: +/- 0.21 percent
expansion coefficient (rough): 7e-06 per K
room and growth temperature: 300 K, 473 K
density change from expansion: -0.24 percent
miscut (rough): 0.2 degrees
hexagonal cell height c (rough): 1.30 nm
step height c/6: 0.217 nm
terrace width: 62 nm
width of one row of cells: 0.412 nm
density change if edge rows are bare: -0.66 percent
growth-surface density (rough): 9 per nm2
its fraction of the full coverage: 0.59
density change from missing hydroxyls: -41 percent
tests ok
```
